# Counting close packings of spheres by canonical stacking words

Silicon carbide, the semiconductor of many high-voltage switches, grows in several crystal forms that differ in how identical layers are stacked. Suppose that a lattice image of one crystal gives the repeating layer sequence CABACB, and that a data sheet describes its material as ABCACB. Are these the same crystal? And how many different crystals repeat after six layers, or after eight? The letters depend on where the reader began, which way the reader went and which position was called A. A useful scheme has to remove these choices and nothing else.

## The model and its words

Take equal touching spheres of diameter 1 in flat triangular layers. The centres of a layer at position A form the lattice $\Lambda$ generated by $\mathbf a_1=(1,0)$ and $\mathbf a_2=(\tfrac12,\tfrac{\sqrt3}{2})$. The next layer rests in hollows. With $\boldsymbol\tau=(0,1/\sqrt3)$, the possible lateral positions are

$$A:\ \Lambda,\qquad B:\ \Lambda+\boldsymbol\tau,\qquad C:\ \Lambda+2\boldsymbol\tau .$$

There is no fourth position, because $3\boldsymbol\tau=(0,\sqrt3)=2\mathbf a_2-\mathbf a_1$ lies in $\Lambda$. Touching spheres in neighbouring layers are offset sideways by $1/\sqrt3$, so the layer spacing $h$ obeys $h^2+\tfrac13=1$, or $h=\sqrt{2/3}$.

A periodic stacking is a cyclic word in A, B, C whose neighbouring letters differ, the last and first included. Its period $N$ is the smallest number of layers after which the letters repeat. By this convention the face-centred cubic packing ABC has $N=3$, although each of its layers is related to the next by the same shift. Aperiodic stackings, and dense packings not built of such layers, are outside the count.

## What goes wrong with listing words

The naive scheme lists all closed words. Their number follows from the matrix $M$ with $M_{ab}=1$ for $a\ne b$ and $M_{aa}=0$. If $J$ is the $3\times3$ matrix of ones, then $M=J-I$. Since $J^2=3J$, $J/3$ is a projector, and

$$M=2\,\frac J3-\Big(I-\frac J3\Big),\qquad
M^g=\frac{2^g-(-1)^g}{3}\,J+(-1)^g I .\tag{1}$$

A closed word is a closed walk of $N$ steps, so there are $\operatorname{tr}M^N=2^N+2(-1)^N$ of them. For $N=8$ this gives 258.

The list has two faults. It contains ABABABAB, whose period is two, so words with a shorter period must be discarded. It also contains each packing many times. Merging words that differ by starting layer or reading direction is not enough: for $N=2,\dots,8$ that leaves 3, 1, 3, 3, 9, 9, 24 classes. The three classes at $N=2$ are AB, AC and BC, one hexagonal packing under three names.

A tempting repair is to compare a physical fingerprint. Call a layer h if its two neighbours have the same letter, and c if they differ. The h fraction does not depend on naming, but ABABABC and ABABCAC both have 0.571 and are different packings: the four h layers are consecutive in the first and form two separate pairs in the second, a difference that, by the next section, no isometry can remove. A fingerprint can merge too much. What is needed is the full set of permitted changes of a word, with proof that it is neither too small nor too large.

## Which changes of a word leave the packing the same

Three kinds of change correspond to rigid motions or mirrors:

- Rotation of the cyclic word chooses another starting layer.
- Relabelling permutes A, B, C. A lateral shift by $\boldsymbol\tau$ permutes them cyclically. A half turn about a vertical axis through an A site sends $\boldsymbol\tau$ to $-\boldsymbol\tau$, which equals $2\boldsymbol\tau$ up to a lattice vector, so it exchanges B and C. Together these give all six permutations.
- Reversal of the word is the mirror $z\to-z$ in a layer plane.

The vertical mirror $x\to-x$ preserves $\Lambda$ and leaves $\boldsymbol\tau$ fixed. It therefore maps every packing of this model to itself. No packing has a distinct mirror image, and it makes no difference whether mirrors are admitted as equivalences or only proper motions.

Conversely, suppose that an isometry carries one packing to another. Each sphere has twelve neighbours. The six in its own layer form three antipodal pairs. The three above lie at $(\mathbf t,h)$, with $\mathbf t$ in the class $\boldsymbol\tau$ or $-\boldsymbol\tau$. The antipode $(-\mathbf t,-h)$ is occupied when the layer below belongs to the opposite class, that is, in a c layer. A c sphere thus has six antipodal pairs and an h sphere three.

A plane hexagon of neighbours consists of three antipodal pairs, so an h sphere has just one, the hexagon in its layer. The isometry takes h spheres to h spheres and this hexagon to the corresponding one. It therefore takes the stacking axis to the stacking axis and layers to layers, in the same or the opposite order. Two layers with equal letters are related by a vertical translation, and this remains true of their images. Equal letters go to equal letters, so the isometry acts as a relabelling, combined with a shift of starting layer and possibly a reversal.

If a packing has no h layer, all its steps have the same sense and its word is ABC or ACB, which are relabellings of each other. The antipodal pairs distinguish it from every packing that has an h layer. Hence two packings are congruent if and only if their words are related by rotation, reversal and relabelling.

## A canonical word

There are $12N$ combinations of these changes: $N$ starts, two directions and six relabellings. Choose the alphabetically first of the resulting words as representative. Equivalent words have the same set of images and so the same representative. Inequivalent words have disjoint sets and cannot share one.

Five sixths of the images need not be formed. For a given start and direction, the least relabelling calls the first letter A. The second letter differs from it, so the least choice is B, and the remaining letter must be C. The algorithm is then:

1. Generate closed words beginning AB. Every class contains one, by relabelling.
2. Discard a word if it repeats after fewer than $N$ letters.
3. For each of the $N$ starts and two directions, rename the letters in order of first appearance.
4. Keep the least of these $2N$ candidates, and collect the distinct results.

For the image reading CABACB, the first candidate uses C→A, A→B, B→C and is ABCBAC. Starting one letter later gives ABACBC, and starting one letter later again gives ABCACB. The next three starts repeat these words, and reading downward gives the same three. The least is ABACBC. Since the data-sheet word ABCACB is among the candidates, both descriptions denote the same packing. The other packing of period six is ABABAC.

For $N=2,\dots,8$ the algorithm returns

$$1,\ 1,\ 1,\ 1,\ 2,\ 3,\ 6 .$$

## Counting without canonical words

A flawed canonical form could still return plausible numbers, so an independent count is valuable. Let a group of $|G|$ operations act on the words. Applied to one word, the operations reach each member of its class equally often, namely as often as there are operations that fix the word. For every member, class size times number of fixing operations is therefore $|G|$. Adding the fixing operations over a class gives $|G|$, and adding over all words gives $|G|$ times the number of classes. The number of classes is thus the average number of words fixed by an operation.

**Rotations.** Consider a rotation by $j$ with relabelling $\pi$, so that a fixed word obeys $w_{i+j}=\pi(w_i)$. Let $g=\gcd(j,N)$, with $g=N$ for $j=0$, and let $m=N/g$. After $m$ applications the index returns, so $\pi^m$ fixes every letter in the word. At least two letters occur, and a permutation of three letters that fixes two is the identity. Hence $\pi^m=1$: an exchange of two letters requires $m$ even, and a 3-cycle requires $3\mid m$.

Choose $t$ with $tj\equiv g \pmod N$. Then $w_{i+g}=\pi^t(w_i)$. Dividing by $g$ gives $t(j/g)\equiv1\pmod m$, so $t$ has no common factor with $m$, and $\pi^t$ leaves the same number $f$ of letters fixed as $\pi$. Conversely, a walk of $g$ steps from $a$ to $\pi^t(a)$ extends to one fixed word: it closes because $\pi^{tm}=1$, and $j/g$ such blocks reproduce $\pi$. By (1) the number of fixed words is

$$\sum_a (M^g)_{a,\pi^t(a)}=2^g-(-1)^g+(-1)^g f .$$

The identity ($f=3$) gives $2^g+2(-1)^g$. Each of the three exchanges ($f=1$) gives $2^g$ if $m$ is even. Each of the two 3-cycles ($f=0$) gives $2^g-(-1)^g$ if $3\mid m$. Let $R$ be the sum over all $j$ and $\pi$.

**Reflections.** Now $w_{r-i}=\pi(w_i)$. Applying this twice gives $\pi^2=1$, so 3-cycles fix nothing.

For even $N$ put $n=N/2$. Half of the $N$ reflections pass through two layers, $n$ steps apart. With the identity relabelling, the word between those layers is free and the rest is its image, which gives $3\cdot2^n$ words. The other half pass through two gaps between layers. With the identity they would make neighbours equal, so they fix none.

With an exchange that leaves the letter $F$ fixed, a layer on the axis must be $F$. This gives

$$(M^n)_{FF}=\frac{2^n+2(-1)^n}{3}$$

words for the first kind. For the second kind, a layer beside the axis must not be $F$, or it would equal its image. The half word has $n$ layers and $n-1$ steps, with two choices of letter at each end:

$$4\,\frac{2^{n-1}-(-1)^{n-1}}{3}+2(-1)^{n-1}=\frac{2^{n+1}-2(-1)^n}{3}.$$

The two numbers add to $2^n$. With $n$ reflections of each kind and three exchanges, the total is

$$S=n\,(3\cdot2^n)+n\,(3\cdot2^n)=3N\,2^{N/2}\qquad(N\text{ even}).$$

For odd $N$ put $n=(N-1)/2$. Each reflection passes through one layer and one gap, so the identity fixes nothing. An exchange requires a walk of $n$ steps from $F$ to a letter other than $F$. There are $2^n-(M^n)_{FF}=[2^{n+1}-2(-1)^n]/3$ such walks, and three exchanges with $N$ reflections give

$$S=N\,[\,2^{n+1}-2(-1)^n\,]\qquad(N\text{ odd}).$$

The number of classes, shorter periods included, is $A(N)=(R+S)/(12N)$. Each packing of period $d$ dividing $N$ appears in it once, so the number $P(N)$ of packings with period $N$ is

$$P(N)=A(N)-\sum_{d\mid N,\ d<N}P(d).\tag{2}$$

For $N=8$, $j=0$ contributes 258. The shift $j=4$ has $g=4$, $m=2$ and contributes $18+3\cdot16=66$. The shifts $j=2,6$ contribute $6+3\cdot4=18$ each, and the four odd shifts $0+3\cdot2=6$ each. Thus $R=258+66+36+24=384$. The reflections give $S=24\cdot16=384$, so $A(8)=768/96=8$. Removing the packings of periods two and four leaves $P(8)=6$. The same arithmetic for the other periods gives:

| $N$ | $R$ | $S$ | $A$ | $P$ |
|---|---|---|---|---|
| 2 | 12 | 12 | 1 | 1 |
| 3 | 18 | 18 | 1 | 1 |
| 4 | 48 | 48 | 2 | 1 |
| 5 | 30 | 30 | 1 | 1 |
| 6 | 144 | 144 | 4 | 2 |
| 7 | 126 | 126 | 3 | 3 |
| 8 | 384 | 384 | 8 | 6 |
| 9 | 594 | 270 | 8 | 7 |

Formula (2) was tested against the canonical enumeration for every $N$ from 2 to 12, where the count reaches 43.

For large $N$ the unrotated, unrelabelled term $2^N$ dominates, since the other terms grow no faster than $N2^{N/2}$. Hence the ratio of $P(N)$ to $2^N/(12N)$ tends to 1: almost every word then has $12N$ different images. At $N=12$ this limit is still distant: the closed words divided by $12N$ give $4098/144\approx28$, well below 43, and reflections alone add $S/(12N)=2^{6}/4=16$.

## A fault that the first seven counts cannot reveal

If reversal is left out, the group has $6N$ operations and the number of classes is $R/(6N)$. This equals $(R+S)/(12N)$ when $R=S$, which the table shows for every period through eight. A program that forgets reversal therefore reproduces 1, 1, 1, 1, 2, 3, 6. At $N=9$ it gives $594/54-1=10$ instead of 7.

The reason is visible in the steps between layers. Write $+$ for A→B→C→A and $-$ for the opposite sense. A word closes after $N$ layers when its steps sum to a multiple of three. Relabelling can change all signs together. Reversing the word reverses the order of steps and changes their signs, so with a relabelling it amounts to reversing the order alone. Record the lengths of successive runs of equal sign around the cycle. A packing is then equivalent to its reversal in the polar sense, without using reversal itself, if the cyclic list of runs reads the same both ways.

Apart from ABC, the runs alternate in sign and are even in number. Two runs always read the same both ways. Four runs $a,b,c,d$ do so if $a=c$ or $b=d$. Otherwise $a+c\ge3$ and $b+d\ge3$, and for $N\le8$ the closing condition leaves only sums 3, 3 and 4, 4. These have runs 1,1,2,2 and 1,1,3,3 up to order around the cycle, which again read the same both ways. Six runs with $N\le8$ that close and do not merely repeat a shorter word have four steps of each sign, with one run of length two in each sign. A reflection of the cycle exchanges those two runs. Eight runs give only ABAB.... No difference can therefore arise before nine layers.

At nine layers ABABACABC has the runs 5,1,1,2, which have a sense of circulation. It and its reversal therefore count as two classes when reversal is forbidden. There are three such pairs, and they account for the difference between 10 and 7.

To test reversal and relabelling without assuming them, clusters of all spheres within 3.7 diameters of a chosen sphere were built from coordinates. Two clusters were declared congruent if some orthogonal map carried one tetrahedron of touching spheres onto another and the whole cluster with it. Nine layers are visible at this radius, since the nearest sphere four layers away is at most $\sqrt{16\cdot\tfrac23+\tfrac13}\approx3.32$ from the centre. For every word beginning AB with $N=2,\dots,9$, the grouping agreed with the canonical words. The counts were 1, 1, 1, 1, 2, 3, 6, 7, and the same with proper maps only.

## Silicon carbide

Each layer in silicon carbide is a Si–C bilayer: two closely spaced planes joined by slanted bonds. Vertical bonds from silicon up to carbon, or the reverse in a crystal turned over, link successive bilayers. Here the letter of a bilayer gives the position of its silicon atoms, and the crystal is held so that the vertical bonds run from silicon up to carbon. The mirror $z\to-z$ puts carbon below silicon, so it is not an equivalence for a fixed polar direction. The word must be read along the vertical Si→C bond and reversal dropped. The sphere count then still holds through eight bilayers and fails at nine, where there are 10 crystals. Coordinate clusters gave the same result when the four carbon neighbours of the central silicon also had to be matched.

Four named forms fit the list as follows:

| Form | Word | Runs | h fraction | Period (bilayers) |
|---|---|---|---|---|
| 2H | AB | 1,1 | 1.000 | 2 |
| 3C | ABC | unbroken | 0.000 | 3 |
| 4H | ABAC | 2,2 | 0.500 | 4 |
| 6H | ABACBC | 3,3 | 0.333 | 6 |

A bilayer is roughly 0.25 nm high, so 6H repeats after about 1.5 nm.

The imaged crystal is therefore 6H. Its period alone would not show this, because ABABAC also repeats after six bilayers; the h fraction, 0.667 against 0.333, separates these two.

Real bilayers need not have the ideal ratio of height to lateral spacing, $\sqrt{2/3}$. The rough lengths used in the program agree with it within their rounding, so they do not resolve a deviation. A rise of 150 K with a rough expansion coefficient of $4\times10^{-6}$ per kelvin lengthens the period by 0.06 %. A small uniform stretch along the axis alters lengths and leaves the classes of words unchanged.

Real crystals can also break the assumption of periodicity. In 4H, take eight bilayers with steps $++--++--$ and reverse the third step, which shifts all later layers sideways. The runs become 3,1,2,2 and the steps sum to 2 instead of 0. If this fault recurs every eight bilayers, the letters repeat only after three such blocks: 24 bilayers, or about 6.0 nm, instead of four bilayers, or about 1.0 nm. The h fraction remains 0.500, so it cannot detect the fault, whereas the word does. A single isolated fault leaves no period at all, and a canonical cyclic word then describes only the crystal on either side of it. Nor does the enumeration say which packings will grow; that depends on energies and growth conditions that the spheres do not contain.

The complete list of packings through period eight is in the numerical output below.

## Numbers as computed

```
N | closed words | packings | classes without reversal
 2 |     6 |   1 |   1
 3 |     6 |   1 |   1
 4 |    18 |   1 |   1
 5 |    30 |   1 |   1
 6 |    66 |   2 |   2
 7 |   126 |   3 |   3
 8 |   258 |   6 |   6
 9 |   510 |   7 |  10
10 |  1026 |  16 |  18
11 |  2046 |  21 |  31
12 |  4098 |  43 |  59
classes without relabelling, N=2..8: [3, 1, 3, 3, 9, 9, 24]
congruence classes from coordinates, N=2..9: [1, 1, 1, 1, 2, 3, 6, 7]
same, proper maps only: [1, 1, 1, 1, 2, 3, 6, 7]
same, polar bilayers: [1, 1, 1, 1, 2, 3, 6, 10]
antipodal neighbour pairs, h layer: 3  c layer: 6
SiC rough inputs: bilayer height 0.252 nm, lateral 0.308 nm
word | step runs | h fraction | period (nm)
AB | 1,1 | 1.000 | 0.504
ABC | unbroken | 0.000 | 0.756
ABAC | 2,2 | 0.500 | 1.008
ABABC | 1,4 | 0.400 | 1.260
ABABAC | 1,1,2,2 | 0.667 | 1.512
ABACBC | 3,3 | 0.333 | 1.512
ABABABC | 1,1,1,4 | 0.571 | 1.764
ABABCAC | 1,3,1,2 | 0.571 | 1.764
ABACABC | 2,5 | 0.286 | 1.764
ABABABAC | 1,1,1,1,2,2 | 0.750 | 2.016
ABABACAC | 1,1,2,1,1,2 | 0.750 | 2.016
ABABACBC | 1,1,3,3 | 0.500 | 2.016
ABABCABC | 1,7 | 0.250 | 2.016
ABABCBAC | 1,2,3,2 | 0.500 | 2.016
ABACBABC | 4,4 | 0.250 | 2.016
raw reading: CABACB  step runs: 3,3
candidates read upward: ABCBAC ABACBC ABCACB ABCBAC ABACBC ABCACB
candidates read downward: ABCACB ABCBAC ABACBC ABCACB ABCBAC ABACBC
canonical word: ABACBC  other N=6 packing: ABABAC
N=9 words distinct from their reversals in a polar crystal:
  ABABABCAC / ABABABCBC
  ABABACABC / ABABACBAC
  ABABCABAC / ABABCBABC
height/lateral ratio: ideal 0.8165, SiC 0.8182
deviation 0.21 %, rounding allows up to 0.57 %
thermal expansion, rough 4e-06 /K over 150 K: 0.060 %
4H, one step in eight reversed: runs 3,1,2,2, step sum 2
faulted repeat: 24 bilayers = 6.048 nm, h fraction 0.500
```
